# Peak of the total-energy distribution in thermal-field emission

## The setting

Electrons leave a metal gate and tunnel into the conduction band of an insulator under a strong uniform field. Atomic units are used in the algebra, and $k$ is Boltzmann's constant. The following is assumed.

- The emitter has a parabolic, isotropic band of mass $m$ and is in equilibrium at temperature $T$. Its band bottom lies $\mu$ below the Fermi level.
- The total energy $E$ is measured from the emitter's Fermi level, so the occupation is $f(E)=1/(1+e^{E/kT})$.
- In the insulator, of mass $m_b$, the conduction-band edge lies at $\phi-Fx$. Here $\phi$ is the barrier height and $F>0$ is the magnitude of the force on the electron.
- The momentum $k_\parallel$ along the flat interface is conserved. The transmission probability is $D=e^{-S}$, with $S$ the WKB exponent. Final states are empty, and nothing returns.

## Part (a): the tunnelling exponent

**Question.** Find $S$ for an electron of total energy $E$ and parallel energy $E_\parallel=k_\parallel^2/2m$. Linearise it about $E=E_\parallel=0$.

**Answer.** Inside the barrier the parallel motion costs $k_\parallel^2/2m_b=rE_\parallel$, with $r=m/m_b$, because $k_\parallel$ is unchanged while the mass is not. The barrier seen by the normal motion therefore starts at the height

$$\Phi=\phi-E+rE_\parallel .$$

At depth $x$ the remaining height is $u=\Phi-Fx$, and the decay constant is $\kappa(u)=\sqrt{2m_bu}$. The electron emerges where $u=0$. With $dx=-du/F$,

$$S=2\int_0^{\Phi/F}\kappa\,dx=\frac{2}{F}\int_0^{\Phi}\kappa(u)\,du=\frac{4\sqrt{2m_b}}{3F}\,\Phi^{3/2}.$$

The derivative with respect to the upper limit is $dS/d\Phi=2\kappa(\Phi)/F$. Its value at $\Phi=\phi$ defines an energy width $d$:

$$\frac1d=\frac{2\kappa(\phi)}{F}=\frac{2\sqrt{2m_b\phi}}{F}.$$

Since $\Phi-\phi=-(E-rE_\parallel)$, the tangent gives

$$S\simeq S_F-\frac{E-rE_\parallel}{d},\qquad D\simeq D_F\,e^{(E-rE_\parallel)/d},\qquad D_F=e^{-S_F}.$$

The second derivative of $S$ at $\phi$ is $1/(2\phi d)$, so the first neglected term is $(E-rE_\parallel)^2/(4\phi d)$. The tangent gives $D$ accurately where this term is much smaller than one. The position of a maximum can demand more, because it depends on the slope of $S$; part (f) returns to this.

## Part (b): the emitted distribution

**Question.** Find the emitted flux $j(E)$ per unit area and unit total energy.

**Answer.** Two spins give the density of states $2\,d^3k/(2\pi)^3$, and the normal velocity is $k_x/m$. The contribution to the flux is

$$dj=\frac{2}{8\pi^3}\,f\,D\,\frac{k_x}{m}\,dk_x\,d^2k_\parallel .$$

Let $W=k_x^2/2m$. Then $k_x\,dk_x/m=dW$, and integration over the angle gives $d^2k_\parallel=2\pi k_\parallel dk_\parallel=2\pi m\,dE_\parallel$. Because $E=W+E_\parallel-\mu$, we have $dW=dE$ at fixed $E_\parallel$. The condition $W\ge0$ limits $E_\parallel$ to $\mu+E$. Thus

$$j(E)=\frac{m}{2\pi^2}f(E)\int_0^{\mu+E}D\,dE_\parallel .$$

With the linearised exponent the integral is

$$D_Fe^{E/d}\int_0^{\mu+E}e^{-rE_\parallel/d}\,dE_\parallel
=D_Fe^{E/d}\,\frac dr\left[1-e^{-r(\mu+E)/d}\right].$$

When the band bottom is many $d/r$ below the energies of interest, the last exponential can be dropped. Using $m/r=m_b$,

$$j(E)=\frac{m_b\,d\,D_F}{2\pi^2}\;\frac{e^{E/d}}{1+e^{E/kT}} .$$

At fixed $d$, the mass ratio has disappeared from the shape. This is a distribution in total energy; the distribution in normal energy is a different function.

## Part (c): the maximum

**Question.** Let $p=kT/d$. Show that for $0<p<1$ the distribution has one maximum, at $E_{\rm pk}=kT\ln[p/(1-p)]$. What happens for $p\ge1$?

**Answer.** Put $x=E/kT$, so that $E/d=px$. Apart from a constant,

$$\ln j=px-\ln(1+e^x),\qquad
\frac{d\ln j}{dx}=p-\frac{e^x}{1+e^x}=p-(1-f).$$

The slope vanishes when $e^x/(1+e^x)=p$. Multiplying out gives $e^x=p+pe^x$, hence $e^x(1-p)=p$, and

$$E_{\rm pk}=kT\ln\frac{p}{1-p}.$$

The second derivative is

$$\frac{d^2\ln j}{dx^2}=-\frac{e^x}{(1+e^x)^2}=-f(1-f)<0 .$$

The slope therefore falls steadily from $p$ to $p-1$ and crosses zero once, so the stationary point is the single maximum. There the fraction of empty emitter states equals $p$: the gain in transmission with energy balances the loss of occupied states.

For $p\ge1$ the slope $p-(1-f)$ is positive at every finite energy. The linearised distribution rises to a plateau when $p=1$ and without limit when $p>1$. Its integral diverges in both cases, so the tangent can no longer represent the emission, and the full barrier is needed.

## Part (d): how the peak moves with temperature

**Question.** At fixed $d$, describe the motion of the peak as $T$ rises from zero, and find its lowest position.

**Answer.** Since $kT=pd$, the position in units of $d$ is

$$g(p)=\frac{E_{\rm pk}}{d}=p\ln\frac{p}{1-p}.$$

As $p\to0$, $g\simeq p\ln p\to0$ from below: the cold distribution ends at the Fermi level, with its peak at that edge. The derivative of $\ln[p/(1-p)]$ is $1/p+1/(1-p)=1/[p(1-p)]$, so

$$g'(p)=\ln\frac{p}{1-p}+\frac1{1-p},\qquad
g''(p)=\frac1{p(1-p)}+\frac1{(1-p)^2}>0 .$$

There is one minimum. With $u=p/(1-p)$ one has $1/(1-p)=1+u$, and $g'=0$ becomes $\ln u=-(1+u)$, or

$$u\,e^{u}=e^{-1},\qquad u=0.2785,\qquad p=\frac{u}{1+u}=0.2178 .$$

The lowest position is $g=p\ln u=-p(1+u)=-u$, that is, $E_{\rm pk}=-0.2785\,d$. On further heating the peak rises, crosses the Fermi level at $p=1/2$, and runs to high energy as $p\to1$.

## Part (e): a metal gate on alumina

**Question.** During erase of a charge-trap memory, electrons can be injected from a TaN gate into the Al$_2$O$_3$ blocking layer. Take the rough typical values $\phi=3.0$ eV, $m_b=0.25$ free-electron masses, a field of 6 MV/cm and a 15 nm film. Let the emitter have the free-electron mass and $\mu=5$ eV. Find the peak at 300 K and 358 K.

**Answer.** The force is 0.6 eV/nm. The electron emerges after $3.0/0.6=5.0$ nm, inside the film, so the triangular barrier applies. The decay constant at the interface is 4.437 nm$^{-1}$, which gives

$$d=\frac{0.6}{2\times4.437}\ \text{eV}=0.0676\ \text{eV}.$$

Here $r=4$ and $r\mu/d\approx296$, so the band-bottom term is negligible. At 300 K, $kT=0.02585$ eV and $p=0.382$:

$$E_{\rm pk}=0.02585\,\ln\frac{0.382}{0.618}\ \text{eV}=-0.0124\ \text{eV}.$$

At 358 K, $kT=0.03085$ eV and $p=0.456$, which gives $-0.0054$ eV. Both peaks lie below the Fermi level, and both temperatures are above the 171 K at which the peak is lowest, so heating raises it. With $d$ held fixed, it would cross the Fermi level at 392 K, and $p$ would reach one at 785 K.

## Part (f): how far the answer can be trusted

**Question.** Find the sensitivity of the peak to the slope $1/d$. Use it to judge the tangent, then consider what the barrier model omits.

**Answer.** Write $s=1/d$, so that $p=kTs$ and $dp/ds=kT$. Then

$$\frac{dE_{\rm pk}}{ds}=kT\,\frac{1}{p(1-p)}\,kT=\frac{(kT)^2}{p(1-p)},$$

which is 0.00283 eV$^2$ at 300 K.

**The tangent.** The same triangular barrier can be solved with Airy functions, including the mass step, and integrated over $E_\parallel$. The peak is then at $-0.0116$ eV at 300 K, higher than the formula by about 0.03 $kT$. The logarithmic slope at the Fermi level is larger than $1/d$ by 0.273 eV$^{-1}$, and $0.273\times0.00283=0.0008$ eV accounts for nearly all of the shift. Part of this extra slope comes from the parallel integral: its width is proportional to $(\phi-E)^{-1/2}$, which adds about $1/(2\phi)=0.167$ eV$^{-1}$ (0.161 when the curvature in $E_\parallel$ is kept). The remaining 0.11 eV$^{-1}$ comes from wave matching at the interface and depends on the assumed emitter: the total extra slope is 0.46 eV$^{-1}$ for $\mu=2$ eV and 0.18 eV$^{-1}$ for $\mu=10$ eV, which puts the 300 K peak at $-0.0110$ and $-0.0118$ eV.

At 700 K, outside device use, $p=0.892$. The formula gives 0.127 eV and the Airy solution 0.126 eV, but this agreement is a cancellation. Curvature of the exponent changes the slope by $-E/(2\phi d)=-0.310$ eV$^{-1}$ at the peak, against $+0.273$ eV$^{-1}$ from the prefactor. Using the true Fermi-level slope without curvature gives 0.139 eV; adding the curvature restores 0.126 eV.

**The real gate stack.** The chosen field is about two thirds of a rough breakdown field of 9 MV/cm. Three omissions can be sized, with field, barrier height and mass held fixed.

- The image force, with a rough optical permittivity of 3, lowers the barrier top by 0.54 eV. It reduces the exponent from 29.6 to 28.1, which raises $D_F$ by a factor of about 4.6. The peak moves only to $-0.0120$ eV, because the slope hardly changes.
- A two-band barrier has $\kappa^2=2m_bu(1-u/E_g)$. With a rough gap $E_g=6.5$ eV and 0.25 taken as the band-edge mass, $\kappa(\phi)$ falls by the factor $\sqrt{1-3.0/6.5}=0.73$. Then $d=0.092$ eV and the 300 K peak is at $-0.024$ eV, about twice as far below the Fermi level. This shift is much larger than that from the image force.
- Thermionic emission over the image-lowered barrier at 358 K is about $10^{-23}$ of the direct current through the triangular barrier, and a still smaller fraction once the image force also raises the direct current.

The assumption that nothing returns also has a limit. If electrons stayed coherent over the remaining 10 nm of the film, reflection at its far face would move the 300 K peak, mainly through the change of mass. With parabolic bands and a band edge 0.5 eV lower in the next layer, the shift reaches about 1 meV for an unchanged mass, 7 meV for a mass of 0.4 and about 10 meV for a mass of 0.5, which is comparable to the distance of the peak from the Fermi level. The sign and size depend on the film thickness and the next layer. Scattering in the oxide weakens this effect.

Traps may matter more than any of these. A trap at depth $\epsilon$ below the conduction band, resonant with the Fermi level, splits the exponent into $S_F(\epsilon/\phi)^{3/2}$ for leaving and the rest for entering. The two steps in series are fastest when these are equal, at $\epsilon=2^{-2/3}\phi=1.89$ eV. With an assumed attempt rate of $10^{13}$ s$^{-1}$, the rate per trap is $\tfrac12\times10^{13}\,e^{-14.8}\approx2\times10^6$ s$^{-1}$. The direct current density at 300 K, from the Airy solution, is $6.0\times10^{-6}$ A/cm$^2$. About $2\times10^7$ such traps per cm$^2$, one in 5 µm$^2$, would carry as much. This number depends on the barrier model: with the two-band barrier the direct current is about a hundred times larger and the matching trap density about ten times larger, which is still sparse. Real alumina may therefore be trap-dominated, and the energy distribution would then depend on how the traps are spread in depth and energy. The peak formula describes the direct part of the current. The numerical output lists the input values.

## Table of computed values

```
barrier height (rough input): 3.00 eV
oxide mass (rough input): 0.25 free masses
oxide field (rough input): 6.0 MV/cm
film thickness (rough input): 15.0 nm
emitter Fermi energy (rough input): 5.0 eV
tunnelling distance at Fermi level: 5.00 nm
decay constant at interface: 4.437 1/nm
WKB exponent at Fermi level: 29.58
width d: 0.06762 eV
kT at 300 K: 0.02585 eV
p at 300 K: 0.3823
peak, formula, 300 K: -0.01240 eV
peak, Airy solution, 300 K: -0.01155 eV
kT at 358 K: 0.03085 eV
p at 358 K: 0.4563
peak, formula, 358 K: -0.00541 eV
peak, Airy solution, 358 K: -0.00433 eV
kT at 700 K: 0.06032 eV
p at 700 K: 0.8921
peak, formula, 700 K: 0.12743 eV
peak, Airy solution, 700 K: 0.12593 eV
mesh shift of Airy peak, 300 K: 8.4e-09 eV
width from Airy log slope: 0.06639 eV
peak, formula with that width, 300 K: -0.01163 eV
peak, formula with that width, 700 K: 0.13850 eV
same with WKB curvature added, 700 K: 0.12600 eV
slope change from prefactor: 0.273 1/eV
slope change from curvature, 700 K peak: -0.310 1/eV
temperature for p = 1/2: 392 K
temperature for p = 1: 785 K
p at lowest peak: 0.2178
lowest peak position over d: -0.2785
lowest peak position: -0.01883 eV
temperature of lowest peak: 171 K
peak shift per unit 1/d, 300 K: 0.00283 eV^2
largest error of peak law in tests: 4.0e-08 kT
direct current density, 300 K: 6.02e-06 A/cm2
direct current density, 358 K: 6.79e-06 A/cm2
optical permittivity (rough input): 3.0
image-force barrier lowering: 0.537 eV
WKB exponent with image force: 28.05
width d with image force: 0.06699 eV
peak with image force, 300 K: -0.01201 eV
oxide gap (rough input): 6.5 eV
width d, two-band barrier: 0.09215 eV
peak, two-band barrier, 300 K: -0.02435 eV
log10 over-barrier/direct current, 358 K: -22.9
breakdown field (rough input): 9.0 MV/cm
field over breakdown field: 0.67
trap attempt rate (assumed): 1e+13 1/s
most effective trap depth: 1.89 eV
trap density matching direct current: 2.0e+07 1/cm2
```
